Time-Reversal Symmetry and the Localization Length of Spinless Wires

**1. One channel: nothing for the field to change**

Join two scatterers in a wire that carries one wave in each direction. Let T₁ and T₂ be their transmission probabilities, r′ the reflection amplitude of the first seen from the gap, and r that of the second. Summing the bounces in the gap gives

T₁₂ = T₁T₂ / |1 − r′r|².

Take the logarithm and average over the phase of r′r. Assume that this phase is uniform. That is a good approximation for weak disorder, when the mean free path is many wavelengths long, although special energies of a lattice can be exceptions. Since ln(1−w) = −w − w²/2 − …, and every power of w = r′r averages to zero,

⟨ln|1 − r′r|²⟩ = 0, so ⟨ln T₁₂⟩ = ⟨ln T₁⟩ + ⟨ln T₂⟩.

Build the wire from slices of length δL with reflection probability δL/l, which defines the mean free path l. Each slice adds ln(1 − δL/l) ≈ −δL/l, and therefore ⟨ln T⟩ = −L/l. With the localization length ξ defined by ⟨ln T⟩ = −2L/ξ,

ξ = 2l (one channel).

Time-reversal symmetry was never used. A magnetic field can alter ξ here only through l. On a strictly one-dimensional line even that is impossible, because the vector potential can be removed by a position-dependent phase of the wave function.

**2. Many channels: what one slice does**

Now let N channels run each way. The wire is phase coherent, spinless, free of interactions, and much longer than ξ. For a thin slice with reflection matrix r, define l by

tr(r r†) = N δL/l,

so that δL/l is the reflection probability averaged over channels. Let T₁ > T₂ > … now denote the eigenvalues of t t†, where t is the transmission matrix of the whole wire. The localization length is defined by the slope at large L, d⟨ln T₁⟩/dL = −2/ξ.

Let r′ be the wire's reflection matrix seen from its right end. Flux conservation, t t† + r′r′† = 1, allows the forms

t = U√T V₀, r′ = −U R V, R = √(1−T),

with U, V, V₀ unitary and T, R diagonal. Column uₙ of U is the wave that emerges through transmission eigenchannel n.

Attach a slice at the right end. The right-moving wave a in the gap obeys a = t·(input) + r′r a. Define ρ = V r U. Then 1 − r′r = U(1 + Rρ)U†, and

a = U A √T V₀·(input), A = (1 + Rρ)⁻¹.

The slice enters only through ρ. Its element ρₘₙ is the amplitude for emerging wave n to be reflected by the slice into the wave that the wire would send back out as wave m.

**3. Weighing the returns**

Deep in the localized regime T₂/T₁ and T₁ itself are negligible, so R → 1. Feed eigenchannel 1 with unit flux and write a = √T₁ U c. Then (1+ρ)c = e₁, where e₁ is the first unit vector, and hence ρc = e₁ − c. The flux passed by the slice is the gap flux minus the reflected flux:

T₁′/T₁ = |c|² − |ρc|² = |c|² − |e₁ − c|² = 2 Re c₁ − 1.

Expanding c = (1+ρ)⁻¹e₁ to second order,

T₁′/T₁ = 1 − 2 Re ρ₁₁ + 2 Re Σₘ ρ₁ₘρₘ₁.

The other channels appear in the last sum: the wave leaves channel 1 and later returns. Those terms carry a random phase and average to zero. A nearly perfect mirror lies behind the slice, so reflection into other channels changes the shape of the emerging wave but, on average, not its strength.

The direct return ρ₁₁ also averages to zero, but its square survives in the logarithm. Put x = T₁′/T₁ − 1 and σ_d = ⟨|ρ₁₁|²⟩. A random phase gives ⟨(Re ρ₁₁)²⟩ = σ_d/2, so

⟨x⟩ = 0, ⟨x²⟩ = 4·σ_d/2 = 2σ_d,

⟨ln(1+x)⟩ = ⟨x⟩ − ⟨x²⟩/2 = −σ_d.

Comparison with −2δL/ξ gives

2/ξ = σ_d/δL.

Localization of the best-transmitted wave is thus governed by one diagonal element.

**4. How symmetry weights that element**

Assume isotropy: disorder mixes the channels so well that U is a uniformly random unitary matrix, independent of the new slice.

*Without time-reversal symmetry*, V is also random and independent of U. For a random unit vector, ⟨uᵢuⱼ*⟩ = δᵢⱼ/N. Applying this once to U and once to V gives, for every element,

⟨|ρₘₙ|²⟩ = tr(r r†)/N² = δL/(Nl).

*With time-reversal symmetry*, use channel bases in which a reversed wave has complex-conjugate amplitudes. Reflection matrices are then symmetric, and one can choose V = Uᵀ. Therefore

ρ₁₁ = u₁ᵀ r u₁,

which is the reflection of u₁ into its own time-reverse u₁*. The same vector now occurs twice, and there are two ways to pair its components:

⟨uᵢuⱼuₖ*uₗ*⟩ = (δᵢₖδⱼₗ + δᵢₗδⱼₖ)/[N(N+1)].

The denominator follows from setting k = i, l = j and summing: the left side is 1 and the bracket gives N² + N. Multiplying by rᵢⱼrₖₗ* and summing, with r symmetric, makes the two pairings equal:

σ_d = 2 tr(r r†)/[N(N+1)] = 2δL/[(N+1)l].

Since V is unitary, the mean squares in one column of ρ must add to δL/l. Each of the N−1 off-diagonal elements therefore has

σ_o = (δL/l)[1 − 2/(N+1)]/(N−1) = δL/[(N+1)l],

half the diagonal value. The localization lengths are

ξ = (N+1)l with symmetry,
ξ = 2Nl without it,
ratio = 2N/(N+1) at fixed l.

The symmetry does not increase the total reflection. It redistributes it, giving the direct return twice the weight of any other. With many channels, removing this preference nearly halves σ_d and nearly doubles ξ. With one channel there is nowhere else to put the reflection: the fixed total forces σ_d = δL/l in both cases. Doubling is the large-N limit; two channels give a ratio of 4/3.

For N = 5, sampling random directions gives a direct return of 0.3350 with symmetry and 0.1996 without it, in units of δL/l. The formulas give 1/3 and 1/5.

**5. The contribution of the other eigenvalues**

Section 3 assumed that T₂ stays far below T₁. To check this, keep all T values. The slice transmits a†(1 − r†r)a, and U†r†rU = ρ†ρ, so the new eigenvalues are those of

H = √T A†(1 − ρ†ρ)A √T.

Expand A = 1 − Rρ + RρRρ and use R² − 1 = −T:

H = √T[1 − Rρ − ρ†R + RρRρ + ρ†Rρ†R − ρ†Tρ]√T.

Products ρρ average to zero. Let σₘₙ = ⟨|ρₘₙ|²⟩, equal to σ_d for m = n and σ_o otherwise; without symmetry σ_o = σ_d. The averaged second-order diagonal term is −TₙΣₘTₘσₘₙ. The first-order off-diagonal element is

Hₙₘ = −√(TₙTₘ)(Rₙρₙₘ + Rₘρₘₙ*),

with mean square TₙTₘσ_o(2 − Tₙ − Tₘ). Second-order perturbation theory then gives

⟨δTₙ⟩/Tₙ = −Tₙσ_d − σ_oΣTₘ + σ_oΣTₘ(2 − Tₙ − Tₘ)/(Tₙ − Tₘ),

where sums run over m ≠ n. The first-order shift −2TₙRₙRe ρₙₙ gives ⟨δTₙ²⟩/Tₙ² = 2(1−Tₙ)σ_d, half of which must be subtracted for the logarithm. The two σ_d terms add to −σ_d. The two sums combine through

(2 − Tₙ − Tₘ)/(Tₙ − Tₘ) − 1 = 2(1 − Tₙ)/(Tₙ − Tₘ).

Hence

⟨δ ln Tₙ⟩ = −σ_d + 2σ_oΣ Tₘ(1 − Tₙ)/(Tₙ − Tₘ).

This is the repulsion between eigenvalues. When they are widely separated, each smaller one contributes 0 and each larger one contributes −2σ_o:

⟨δ ln Tₙ⟩ = −σ_d − 2(n−1)σ_o.

Once the eigenvalues are well separated, repulsion pushes the lower ones down but leaves the leading one alone. Near the start of the wire, where they are still close, it raises the leading one. This adds a constant to ⟨ln T₁⟩ but does not change its slope at large L, and so does not change ξ. The mean logarithmic gaps grow as L, while the fluctuations accumulated from independent slices grow as √L, so the assumed ordering is self-consistent.

Exact composition with a thin slice tests the drift formula at T = 0.60, 0.15 and 0.02. The largest discrepancy is for T = 0.60 with symmetry: −0.433 composed against −0.426 predicted, per length l.

**6. The mechanism in long wires**

Two numerical models weigh the effect. The first is a chain of isotropic scatterers, each reflecting 5% in both symmetry classes, so l is held fixed:

N = 1: ξ/l = 2.05 with symmetry, 2.00 without; theory 2 and 2.
N = 2: 3.16 and 3.93; theory 3 and 4.
N = 5: 5.87 and 9.59; theory 6 and 10.

The departures reach about 5% of the predicted values. The largest, for N = 2 with symmetry, comes mainly from finite sampling, which includes the repeated use of a limited set of random mixing matrices. The theory assumes thin slices. For N = 2 and 5 the finite 5% reflection of each scatterer shortens ξ by 1 to 3%. That cannot explain this departure, which has the opposite sign, but it accounts for much of the other three.

The second model does not impose isotropy. It is a lattice strip five sites wide with random site energies and a uniform field. With five open channels, 6.62 flux quanta through the area ξW (W is the width, here the four lattice spacings between the outer rows, and ξ the zero-field length) raise ξ from 173 to 280 sites. The ratio is 1.615, with a statistical uncertainty of about 0.04 if the two errors are independent; the isotropic value is 1.667. With 0.110 quantum the ratio is only 1.024.

This shows what the field has to do. It need not change a slice appreciably. It must make the phases of paths and their reversed partners differ throughout a localization region, so that r′ ceases to be symmetric and V becomes unrelated to U. The scale is about one flux quantum through ξW:

B_c ≈ h/(eWξ).

This is an order-of-magnitude estimate, not a sharp threshold. In the five-channel strip, one quantum gives only about a third of the increase found at 6.62 quanta.

With one open channel in a strip of the same width, but with energy, transverse hopping and disorder chosen for that case, the same field per plaquette changes ξ from 259 to 267 sites. The ratio 1.028 is compatible with no change, since the individual errors are about 2%.

**7. The residual effect in one channel**

A single mode of finite width can still feel the field through l. Let χ₊(y) and χ₋(y) be the real, normalized transverse profiles of the right- and left-moving waves, with speed v. For a weak random potential 𝒱 the Born reflection amplitude has magnitude

|r| = |∫dx dy 𝒱 χ₊χ₋ e^{2ikx}|/(ħv).

If 𝒱 is uncorrelated from point to point, with strength K, averaging |r|² over a length δL gives

1/l = K ∫dy χ₊²χ₋²/(ħv)².

The field changes v and pushes the two profiles towards opposite edges, which changes their overlap. For the single-channel strip this formula predicts a ratio of 1.008, consistent with the simulation within its errors. In a stronger field two effects compete. Separating the profiles suppresses backscattering and lengthens ξ, while slowing the wave shortens it. At fixed energy ξ can first grow and then fall as the field brings the mode close to its threshold. In this strip the Born length rises by only about 5%, near 0.2 rad per plaquette, and has dropped to a quarter of its zero-field value at 0.55 rad; how large the initial rise is depends on width and energy. A nearly unchanged ξ is therefore assured only when the field alters both the profiles and the speed weakly.

**8. A GaAs wire**

Take rough parameters for a low-mobility GaAs wire: W = 100 nm, electron density 6.5×10¹¹ cm⁻², mobility 5000 cm²/Vs, effective mass 0.067 mₑ. This mobility is far below that of clean heterostructures. Treat the two spins as independent copies.

The Fermi wave number is k_F = 0.2021 nm⁻¹, so k_FW/π = 6.43 and N = 6. The Drude path is l_D = 66.5 nm. To convert it, equate the ohmic conductance per spin in both descriptions, (e²/h)Nl/L = (e²/h)(k_Fl_D/2)W/L. With N ≈ k_FW/π,

l = (π/2)l_D = 104.5 nm.

This l is an effective value, fixed by the conductance to within several percent, because the conversion uses k_FW/π = 6.43 in place of six channels. When the modes have unequal speeds, the slice reflection of Section 2 gives a different one: about 94 nm in a Born estimate for short-range disorder.

Then

ξ(no field) = 7 × 104.5 nm = 731 nm,
ξ(field) = 12 × 104.5 nm = 1254 nm,

a ratio of 1.71. These lengths assume isotropic mixing and a fully broken symmetry. In a real wire the modes have unequal speeds, and a field of 0.3 T may not break the symmetry completely. The length in the field can then be up to about 10% shorter, and the ratio somewhere between 1.6 and 1.7. With such rough inputs, digits beyond the second serve only to let the arithmetic be followed. The field scale is B_c ≈ 0.057 T, so 0.3 T supplies 5.3 quanta. For L = 5 μm, the decay term −2L/ξ changes from −13.67 to −7.98. Taken alone, it would raise the typical transmission exp⟨ln T₁⟩ from 1.2×10⁻⁶ to 3.4×10⁻⁴, a factor of about 300. The start of the wire, where the eigenvalues are still close, adds a positive constant to ⟨ln T₁⟩: for six isotropic channels at this length, roughly 1.5 to 1.8 with symmetry and 0.8 to 0.9 without it. The factor is then only about 110 to 160. In a 20 nm wire with one mode and the same Fermi energy, the Born estimate changes ξ by only −0.02% at 0.3 T.

The neglected effects differ greatly in weight. Where ξ enters the estimates below, its value in the field is used. The cyclotron radius, 443 nm, exceeds W, and (mobility × B)² = 0.02 suggests a small change in l; a Born estimate with the six modes gives about −1%. Spin–orbit coupling, for an assumed 0.4 meV nm, gives ξW/L_so² = 0.06, where L_so is the length over which the spin turns by one radian. At so small a ratio, spin–orbit coupling alone hardly disturbs the two-copy picture. The Zeeman energy, 7.6 μeV, by itself only shifts the copies. Acting together, the two effects can couple the copies weakly and change ξ somewhat, which is not included here. At 0.1 K, kT = 8.6 μeV is below the level spacing in a localization region, about 57 μeV if the density of states of an unbounded plane is used. Near 0.7 K the two are equal.

The most serious omission is the Coulomb interaction. Its rough scale over ξ is 89 μeV, larger than the level spacing. Real wires at finite temperature also conduct by inelastic hopping between localized states, so their measured conductance is not the T₁ above. The model supplies the non-interacting localization length; it does not determine how far interactions would move it. The numerical output gives the remaining inputs and intermediate values.

Table of computed values

```
Direction averages, N=5, in units of d/l
 into own time-reverse: 0.3350 (formula 0.3333)
 into unrelated wave:   0.1996 (formula 0.2000)
Drift of ln T_n per l, for T = 0.60, 0.15, 0.02
 beta=1 composed: [-0.433 -1.    -1.571]
 beta=1 formula:  [-0.426 -1.001 -1.572]
 beta=2 composed: [-0.235 -1.003 -1.765]
 beta=2 formula:  [-0.235 -1.002 -1.763]
Isotropic chain, reflection per slice 0.05: xi/l
 N=1: TRS 2.05 (formula 2), no TRS 2.00 (formula 2)
 N=2: TRS 3.16 (formula 3), no TRS 3.93 (formula 4)
 N=5: TRS 5.87 (formula 6), no TRS 9.59 (formula 10)
Lattice strip, 5 rows; flux 0.06 rad per plaquette
 5 open: xi 173 -> 280 sites (errors 1.5%, 1.8%)
 ratio 1.615, isotropic formula 1.667
 flux quanta in xi*W: 6.62
 weak field, 0.110 quanta: ratio 1.024
 1 open: xi 259 -> 267 sites (errors 1.9%, 2.1%)
 ratio 1.028, Born ratio 1.008; Born xi 271 sites
GaAs wire: W 100 nm, n 6.50e+11 cm^-2, mobility 5000 cm2/Vs
 mass 0.067 m_e, B 0.3 T, T 0.1 K
 kF 0.2021 1/nm, E_F 23.2 meV, kF*W/pi 6.43, N 6
 Drude path 66.5 nm, l 104.5 nm, kF*Drude path 13.4
 xi: no field 731 nm, field 1254 nm, ratio 1.714
 one flux quantum in xi*W at 0.0566 T; at B: 5.30 quanta
 L 5 um: <ln T1> -13.67 -> -7.98
 typical T1 1.15e-06 -> 3.43e-04
 single-mode wire, W 20 nm: kF*W/pi 1.29, xi change -0.021 %
Neglected effects for the 100 nm wire
 cyclotron radius 443 nm, (mobility*B)^2 0.0225
 Zeeman 7.6 ueV (|g| 0.44)
 spin-orbit 0.4 meV nm: length 1422 nm, xi*W/length^2 0.062
 kT 8.6 ueV, level spacing in xi 57.0 ueV = 0.66 K
 Coulomb energy over xi 89 ueV (permittivity 12.9)
 nonparabolicity E_F/gap 0.0166 (gap 1.4 eV)
```
